# Drude collision rate of a degenerate electron gas with random donors: verification in Python

```python
"""Drude collision rate nu(w) of a degenerate electron gas with random donors.

Result under test (Hartree atomic units, sigma = (n/m)/(nu - i w)):
  nu(w) = 2 i nd Z^2/(3 pi kappa n m w)
          * Integral_0^inf q^2 [1/eps(q,w) - 1/eps(q,0)] dq
n, nd: electron and donor densities; Z: donor charge; m: band mass;
kappa: background dielectric constant; eps: RPA dielectric function of the
electron gas relative to the background; g: number of equivalent valleys.
The more general force formula has the full density response in place of RPA.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

pi = np.pi
HA = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
MOBILITY = BOHR**2 * sc.e / sc.hbar * 1e4      # atomic unit in cm2/Vs
LIGHT = 1 / sc.fine_structure

# Example: rough parameters of heavily phosphorus-doped silicon
DENSITY_CM3, KAPPA, MASS, VALLEYS, CHARGE = 1e20, 11.7, 0.26, 6, 1
N = DENSITY_CM3 * 1e6 * BOHR**3
ND = N / CHARGE
KF = (3 * pi**2 * N / VALLEYS) ** (1 / 3)
EF = KF**2 / (2 * MASS)
WP = np.sqrt(4 * pi * N / (KAPPA * MASS))
PREF = 2 * ND * CHARGE**2 / (3 * pi * KAPPA * N * MASS)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


T_NODE, T_WEIGHT = gauss(0, 1, 160)


def panel(func, a, b, bow=0.0):
    """Integral from a to b, nodes clustered at both ends; bow > 0 bends
    the path below the real axis."""
    t = T_NODE
    s = t**3 * (10 - 15 * t + 6 * t**2)
    ds = 30 * t**2 * (1 - t) ** 2
    if bow:
        q = a + (b - a) * (s - 1j * bow * s * (1 - s))
        dq = (b - a) * (1 - 1j * bow * (1 - 2 * s)) * ds
    else:
        q, dq = a + (b - a) * s, (b - a) * ds
    return np.sum(T_WEIGHT * dq * func(q))


def psi(z):
    """z/2 + (1-z^2)/4 ln[(z+1)/(z-1)], by its series when |z| is large."""
    far = np.abs(z) > 10
    near = np.where(far, 2.0 + 0j, z)
    direct = near / 2 + (1 - near**2) / 4 * (np.log(near + 1)
                                             - np.log(near - 1))
    inv = 1 / np.where(far, z, 10.0 + 0j)
    series = sum(inv ** (2 * k + 1) / ((2 * k + 1) * (2 * k + 3))
                 for k in range(9))
    return np.where(far, series, direct)


def chi0(q, w, kf=KF, mass=MASS, g=VALLEYS):
    """Lindhard density response at zero temperature, retarded."""
    x = q / kf
    drift = mass * (w + 1e-30j) / (q * kf)
    return g * mass * kf / pi**2 * (psi(drift - x / 2)
                                    - psi(drift + x / 2)) / x


def coulomb(q):
    return 4 * pi / (KAPPA * q**2)


def eps(q, w):
    return 1 - coulomb(q) * chi0(q, w)


def weighted_loss(q, w):
    """q^2 (1/eps - 1), written without cancellation."""
    vx = coulomb(q) * chi0(q, w)
    return q**2 * vx / (1 - vx)


def tail(w, start):
    return panel(lambda s: weighted_loss(start / s, w) * start / s**2, 0, 1)


def smooth_integral(w):
    """For w = 0 or w on the positive imaginary axis."""
    return (panel(lambda q: weighted_loss(q, w), 0, 2 * KF)
            + tail(w, 2 * KF)).real


STATIC = smooth_integral(0.0)


def continuum_cuts(w):
    root = np.sqrt(KF**2 + 2 * MASS * w)
    cuts = [2 * MASS * w / (root + KF)]
    if w < EF:
        s = np.sqrt(KF**2 - 2 * MASS * w)
        cuts += [2 * MASS * w / (KF + s), KF + s]
    return cuts + [root + KF]


def rate(w):
    """Complex nu(w) and the plasmon part of its real part."""
    cuts = continuum_cuts(w)

    def func(q):
        return weighted_loss(q, w)
    below = panel(func, 0, cuts[0], bow=0.5)
    rest = sum(panel(func, a, b) for a, b in zip(cuts[:-1], cuts[1:]))
    total = below + rest + tail(w, cuts[-1])
    return 1j * PREF / w * (total - STATIC), -PREF / w * below.imag


def rate_static_screening(w):
    cuts = continuum_cuts(w)

    def func(q):
        return -q**2 * coulomb(q) * chi0(q, w).imag / eps(q, 0.0).real**2
    return PREF / w * sum(panel(func, a, b)
                          for a, b in zip(cuts[:-1], cuts[1:]))


# ---- Test: force formula against Kubo response of an interacting ring ----
momenta = np.arange(-6, 7)
size = len(momenta)
one = np.eye(size)


def shift(j):
    return np.eye(size, k=-j)


total_p = np.add.outer(momenta, momenta).ravel().astype(float)
kinetic = np.diag(np.add.outer(momenta**2, momenta**2).ravel() / 2)
repulsion = sum(0.8 / (1 + j * j) * np.kron(shift(j), shift(-j))
                for j in range(-4, 5) if j != 0)
rho = np.kron(shift(1), one) + np.kron(one, shift(1))


def susceptibility(hamiltonian, operator, z):
    energy, state = np.linalg.eigh(hamiltonian)
    amp = state.T @ (operator @ state[:, 0])
    gap = energy[1:] - energy[0]
    return np.sum(amp[1:] ** 2 * 2 * gap / (z * z - gap**2))


weak = 1e-3
clean = kinetic + repulsion
ring_rows = []
for z in (0.6j, 0.4 + 0.3j):
    kubo = 1j * z / 2 * susceptibility(clean + weak * (rho + rho.T),
                                       np.diag(total_p), z)
    force, free = [1j / (2 * z) * 2 * weak**2
                   * (susceptibility(h, rho, z) - susceptibility(h, rho, 0))
                   for h in (clean, kinetic)]
    assert abs(force / kubo - 1) < 1e-3, (kubo, force)
    assert abs(free / kubo - 1) > 0.1, "interaction must matter here"
    ring_rows.append((kubo, force, free))

# ---- Test: average over random donor positions ----
rng = np.random.default_rng(4)
phases = np.exp(2j * pi * rng.random((4000, 50))).sum(axis=1)
donor_average = np.mean(np.abs(phases) ** 2) / 50
assert abs(donor_average - 1) < 0.08      # sampling error about 0.016

# ---- Test: Lindhard function against the sum over occupied states ----
kk, wk = gauss(0, KF, 80)
cc, wc = gauss(-1, 1, 80)
q_test, z_test = 1.3 * KF, (0.7 + 0.4j) * EF
delta = -(q_test**2 / 2 + np.outer(kk, cc) * q_test) / MASS
summed = 2 * VALLEYS / (4 * pi**2) * np.sum(
    np.outer(wk * kk**2, wc) * (1 / (z_test + delta) + 1 / (-z_test + delta)))
assert abs(chi0(q_test, z_test) / summed - 1) < 1e-8

# ---- Test: static limit against the golden-rule transport rate ----
angle, w_angle = gauss(-1, 1, 300)
q_angle = KF * np.sqrt(2 * (1 - angle))
golden = ND * MASS * KF / (2 * pi) * np.sum(
    w_angle * (1 - angle)
    * (CHARGE * coulomb(q_angle) / eps(q_angle, 0.0).real) ** 2)
low = rate(1e-3 * EF)[0].real
assert abs(low / golden - 1) < 2e-3, (low, golden)
NU0 = golden

# ---- Test: high-frequency law ----


def high_law(w):
    return (4 * np.sqrt(2) * pi / 3 * ND * CHARGE**2
            / (KAPPA**2 * np.sqrt(MASS) * w**1.5))


high_ratio = rate(1000 * EF)[0].real / high_law(1000 * EF)
assert abs(high_ratio - 1) < 0.01, high_ratio

# ---- Test: plasmon pole against the bent integration path ----


def edge_eps(q):
    return float(eps(q, (q**2 / 2 + q * KF) / MASS * (1 + 1e-12)).real)


q_merge = brentq(edge_eps, 0.05 * KF, 3 * KF)
W_MERGE = (q_merge**2 / 2 + q_merge * KF) / MASS
assert W_MERGE > WP
w_mid = (WP + W_MERGE) / 2
q_edge = continuum_cuts(w_mid)[0]
q_pole = brentq(lambda q: float(eps(q, w_mid).real),
                1e-3 * q_edge, q_edge * (1 - 1e-9))
step = 1e-4 * q_pole
slope = float((eps(q_pole + step, w_mid)
               - eps(q_pole - step, w_mid)).real) / (2 * step)
pole_part = PREF * pi / w_mid * q_pole**2 / abs(slope)
path_part = rate(w_mid)[1]
assert abs(path_part / pole_part - 1) < 1e-4, (path_part, pole_part)
for w_out in (0.8 * WP, 1.3 * W_MERGE):
    assert abs(rate(w_out)[1]) < 1e-5 * NU0

# ---- Test: causality links the absorptive part to imaginary frequency ----
tt, wt = gauss(0, 1, 50)
ss, ws = tt**2 * (3 - 2 * tt), wt * 6 * tt * (1 - tt)
imag_w = 0.5 * WP
spectral = 0.0
for a, b in ((0, WP), (WP, W_MERGE)):
    for s, weight in zip(ss, ws):
        w = a + (b - a) * s
        spectral += weight * (b - a) * rate(w)[0].real / (w**2 + imag_w**2)
for s, weight in zip(ss, ws):
    w = W_MERGE / s
    spectral += (weight * W_MERGE / s**2 * rate(w)[0].real
                 / (w**2 + imag_w**2))
spectral *= 2 * imag_w / pi
direct = PREF / imag_w * (smooth_integral(1j * imag_w) - STATIC)
assert abs(spectral / direct - 1) < 5e-3, (spectral, direct)

# ---- Neglected effect: temperature ----


def thermal_rates(temp, w):
    """Force-balance rates at w = 0 and at w, for temperature temp."""
    k_low = np.sqrt(2 * MASS * max(0.0, EF - 25 * temp))
    k_high = np.sqrt(2 * MASS * (EF + 25 * temp))
    k, dk = gauss(k_low, k_high, 240)

    def weights(mu):
        x = (k**2 / (2 * MASS) - mu) / (2 * temp)
        return dk * k / MASS / (4 * temp * np.cosh(x) ** 2)
    mu = brentq(lambda mu: np.sum(weights(mu) * k**3) * VALLEYS
                / (3 * pi**2 * N) - 1, EF - 5 * temp, EF + temp)
    wgt = weights(mu)
    q, dq = gauss(0, 2 * k_high, 400)
    chi = chi0(q[:, None], 0.0, k[None, :]).real @ wgt
    x = np.clip((q**2 / (8 * MASS) - mu) / temp, -500, 500)
    occupied = 1 / (np.exp(x) + 1)
    dc = PREF * np.sum(dq * q * coulomb(q) * VALLEYS * MASS**2 / (2 * pi)
                       * occupied / (1 - coulomb(q) * chi) ** 2)
    q, dq = gauss(0, k_high + np.sqrt(k_high**2 + 2 * MASS * w), 400)
    vx = coulomb(q) * (chi0(q[:, None], w, k[None, :]) @ wgt)
    return dc, -PREF / w * np.sum(dq * q**2 * (vx / (1 - vx)).imag)


W_OPT = 0.5 / HA
nu_opt = rate(W_OPT)[0]
cold = thermal_rates(EF / 50, W_OPT)
assert abs(cold[0] / NU0 - 1) < 0.01, cold[0] / NU0
assert abs(cold[1] / nu_opt.real - 1) < 0.02, cold[1] / nu_opt.real
KT = sc.k * 300 / sc.e / HA
warm = thermal_rates(KT, W_OPT)

# ---- Neglected effect: scattering beyond the Born approximation ----
SCREEN = np.sqrt(4 * pi / KAPPA * VALLEYS * MASS * KF / pi**2) / KF
STRENGTH = 2 * MASS * CHARGE / (KAPPA * KF)


def phase_shift_over_born(strength):
    """Transport cross-section ratio for strength*exp(-SCREEN x)/x, x=kF r;
    negative strength is an attractive ion."""
    x0, x1, shifts = 1e-3, 15.0, []
    for ell in range(9):
        def rhs(x, y, ell=ell):
            pot = strength * np.exp(-SCREEN * x) / x
            return [y[1], (ell * (ell + 1) / x**2 + pot - 1) * y[0]]
        start = [1.0, (ell + 1) / x0 + strength / (2 * (ell + 1))]
        y = solve_ivp(rhs, (x0, x1), start, method="DOP853",
                      rtol=1e-9, atol=1e-10).y[:, -1]
        log_slope = y[1] / y[0]
        j, dj = spherical_jn(ell, x1), spherical_jn(ell, x1, True)
        n, dn = spherical_yn(ell, x1), spherical_yn(ell, x1, True)
        shifts.append(np.arctan((log_slope * x1 * j - j - x1 * dj)
                                / (log_slope * x1 * n - n - x1 * dn)))
    d = np.array(shifts)
    full = 4 * pi * np.sum(np.arange(1, 9) * np.sin(d[:-1] - d[1:]) ** 2)
    born = 2 * pi * np.sum(w_angle * (1 - angle) * (
        strength / (2 * (1 - angle) + SCREEN**2)) ** 2)
    return full / born


assert abs(phase_shift_over_born(-0.01) - 1) < 0.02
attractive = phase_shift_over_born(-STRENGTH)
repulsive = phase_shift_over_born(STRENGTH)

# ---- Neglected effect: ellipsoidal valleys, static force balance ----


def valley_friction(m_long, m_trans):
    """Friction per electron along and across the axis of one valley."""
    md = (m_long * m_trans**2) ** (1 / 3)
    r, wr = gauss(0, 2 * KF, 60)
    c, w_c = gauss(-1, 1, 32)
    phi = (np.arange(24) + 0.5) * 2 * pi / 24
    R, C, P = np.meshgrid(r, c, phi, indexing="ij")
    S = np.sqrt(1 - C**2)
    comp = [R * S * np.cos(P) * np.sqrt(m_trans / md),
            R * S * np.sin(P) * np.sqrt(m_trans / md),
            R * C * np.sqrt(m_long / md)]
    q2 = sum(x**2 for x in comp)
    chi = 0
    for axis in range(3):
        scaled = np.sqrt(sum(x**2 * md / (m_long if i == axis else m_trans)
                             for i, x in enumerate(comp)))
        chi = chi + chi0(scaled, 0.0, KF, md, 2).real
    v = 4 * pi / (KAPPA * q2)
    base = (wr[:, None, None] * w_c[None, :, None] * (2 * pi / 24) * R**2
            / (2 * pi) ** 3 * (CHARGE * v / (1 - v * chi)) ** 2
            * md**2 / (2 * pi * R) * ND * VALLEYS / N)
    return (np.sum(base * comp[2] ** 2),
            np.sum(base * (comp[0] ** 2 + comp[1] ** 2)) / 2)


for friction in valley_friction(MASS, MASS):
    assert abs(friction / (MASS * NU0) - 1) < 3e-3
M_LONG, M_TRANS = 0.92, 0.19
f_long, f_trans = valley_friction(M_LONG, M_TRANS)
mob_iso = MOBILITY / (MASS * NU0)
mob_aniso = MOBILITY * (1 / f_long + 2 / f_trans) / 3

# ---- Neglected effects: exchange, lattice, intervalley scattering ----
# The intervalley estimate uses plane waves; the Bloch functions of silicon
# make the rate far smaller.


def exchange_integrand(q):
    local = q**2 / (2 * VALLEYS * (q**2 + KF**2))
    screen = 1 - coulomb(q) * (1 - local) * chi0(q, 0.0).real
    return q * coulomb(q) * VALLEYS * MASS**2 / (2 * pi) / screen**2


exchange_ratio = PREF * panel(exchange_integrand, 0, 2 * KF) / NU0
LATTICE_MOBILITY = 1400.0
nu_lattice = MOBILITY / (MASS * LATTICE_MOBILITY)
LATTICE_NM, VALLEY_POSITION = 0.543, 0.85
q_inter = (np.sqrt(2) * VALLEY_POSITION * 2 * pi
           / (LATTICE_NM * 1e-9 / BOHR))
nu_inter = 4 * ND * MASS * KF / pi * (CHARGE * coulomb(q_inter)) ** 2


def absorption(nu):
    """Free-carrier absorption coefficient at W_OPT in 1/cm."""
    dielectric = KAPPA * (1 - WP**2 / (W_OPT * (W_OPT + 1j * nu)))
    return (2 * W_OPT * np.sqrt(dielectric).imag / LIGHT) / (BOHR * 100)


MEV = 1000 * HA
print(f"electron = donor density: {DENSITY_CM3:.1e} cm^-3")
print(f"kappa {KAPPA}, mass {MASS} m_e, valleys {VALLEYS}, Z {CHARGE}")
print(f"Fermi wave number: {KF / BOHR * 1e-9:.4f} nm^-1")
print(f"Fermi energy: {EF * HA:.4f} eV")
print(f"plasma energy: {WP * HA:.4f} eV")
print(f"plasmon enters pair continuum at: {W_MERGE * HA:.4f} eV")
r_s = (3 / (4 * pi * N)) ** (1 / 3) * MASS / KAPPA
print(f"density parameter r_s (effective Bohr radii): {r_s:.3f}")
print("ring test, atomic units: Kubo, force formula, free response")
for z_name, row in zip(("0.6i", "0.4+0.3i"), ring_rows):
    print(f" z={z_name}: " + ", ".join(f"{x:.4e}" for x in row))
print(f"donor average |sum|^2/N_i (sampled): {donor_average:.3f}")
print(f"static rate hbar*nu(0), golden rule: {NU0 * MEV:.3f} meV")
print(f"hbar*Re nu at 0.001 E_F: {low * MEV:.3f} meV")
print(f"static rate nu(0): {NU0 * HA * sc.e / sc.hbar:.3e} s^-1")
print(f"DC mobility, isotropic model: {mob_iso:.1f} cm2/Vs")
print("energy eV | Re, Im, plasmon part, static screening meV | |nu|/w")
for energy in (0.05, 0.10, 0.15, 0.20, 0.23, 0.30, 0.50, 1.00):
    w = energy / HA
    nu, plasmon = rate(w)
    fixed = rate_static_screening(w)
    print(f" {energy:.2f} | {nu.real * MEV:.3f}, {nu.imag * MEV:.3f}, "
          f"{abs(plasmon) * MEV:.3f}, {fixed * MEV:.3f} | {abs(nu) / w:.4f}")
print(f"mid-window energy for pole test: {w_mid * HA:.4f} eV")
print(f" plasmon part, residue: {pole_part * MEV:.4f} meV")
print(f" plasmon part, bent path: {path_part * MEV:.4f} meV")
print(f"causality test at imaginary energy {imag_w * HA:.4f} eV:")
print(f" from spectrum {spectral * MEV:.4f}, direct {direct * MEV:.4f} meV")
print(f"Re nu / high-frequency law at 1000 E_F: {high_ratio:.5f}")
law_ratio = rate(1 / HA)[0].real / high_law(1 / HA)
print(f"Re nu / high-frequency law at 1 eV: {law_ratio:.3f}")
print(f"intraband absorption at 0.5 eV with nu(w): {absorption(nu_opt):.1f} cm^-1")
print(f"intraband absorption at 0.5 eV with nu(0): {absorption(NU0):.1f} cm^-1")
print("sizes of neglected effects:")
print(f" kT/E_F at 300 K: {KT / EF:.3f}")
print(f" 300 K / 0 K rate, DC: {warm[0] / NU0:.3f}")
print(f" 300 K / 0 K rate, 0.5 eV: {warm[1] / nu_opt.real:.3f}")
print(f" Yukawa screening wave number / k_F: {SCREEN:.3f}")
print(f" Yukawa phase shifts / Born, attractive ion: {attractive:.3f}")
print(f" Yukawa phase shifts / Born, repulsive ion: {repulsive:.3f}")
print(f" ellipsoid masses (rough): {M_LONG}, {M_TRANS} m_e")
print(f" DC mobility, ellipsoidal valleys: {mob_aniso:.1f} cm2/Vs")
print(f" DC rate with Hubbard exchange / RPA: {exchange_ratio:.3f}")
print(f" lattice mobility (rough input): {LATTICE_MOBILITY:.0f} cm2/Vs")
print(f" lattice rate at 300 K: {nu_lattice * MEV:.3f} meV")
print(f" intervalley wave number: {q_inter / BOHR * 1e-9:.2f} nm^-1")
print(f" plane-wave intervalley / static rate, kappa kept: {nu_inter / NU0:.4f}")
print(f" same, background unscreened: {nu_inter * KAPPA**2 / NU0:.3f}")
print("all assertions hold")
```

Printed output:

```
electron = donor density: 1.0e+20 cm^-3
kappa 11.7, mass 0.26 m_e, valleys 6, Z 1
Fermi wave number: 0.7902 nm^-1
Fermi energy: 0.0915 eV
plasma energy: 0.2129 eV
plasmon enters pair continuum at: 0.3146 eV
density parameter r_s (effective Bohr radii): 0.561
ring test, atomic units: Kubo, force formula, free response
 z=0.6i: 9.9201e-07-0.0000e+00j, 9.9201e-07+0.0000e+00j, 7.8689e-06+0.0000e+00j
 z=0.4+0.3i: 9.5243e-07-7.2697e-07j, 9.5242e-07-7.2697e-07j, 1.3333e-05+0.0000e+00j
donor average |sum|^2/N_i (sampled): 0.989
static rate hbar*nu(0), golden rule: 17.295 meV
hbar*Re nu at 0.001 E_F: 17.295 meV
static rate nu(0): 2.628e+13 s^-1
DC mobility, isotropic model: 257.4 cm2/Vs
energy eV | Re, Im, plasmon part, static screening meV | |nu|/w
 0.05 | 17.889, -1.271, 0.000, 17.048 | 0.3587
 0.10 | 18.943, -2.010, 0.000, 15.372 | 0.1905
 0.15 | 19.564, -3.258, 0.000, 13.422 | 0.1322
 0.20 | 20.451, -9.591, 0.000, 12.315 | 0.1129
 0.23 | 44.382, -6.443, 23.244, 11.804 | 0.1950
 0.30 | 32.032, 16.250, 7.944, 10.802 | 0.1197
 0.50 | 14.082, 17.529, 0.000, 8.454 | 0.0450
 1.00 | 4.867, 11.209, 0.000, 4.314 | 0.0122
mid-window energy for pole test: 0.2638 eV
 plasmon part, residue: 17.0885 meV
 plasmon part, bent path: 17.0885 meV
causality test at imaginary energy 0.1065 eV:
 from spectrum 18.6674, direct 18.6671 meV
Re nu / high-frequency law at 1000 E_F: 0.99990
Re nu / high-frequency law at 1 eV: 1.002
intraband absorption at 0.5 eV with nu(w): 527.0 cm^-1
intraband absorption at 0.5 eV with nu(0): 599.9 cm^-1
sizes of neglected effects:
 kT/E_F at 300 K: 0.283
 300 K / 0 K rate, DC: 1.114
 300 K / 0 K rate, 0.5 eV: 0.993
 Yukawa screening wave number / k_F: 2.015
 Yukawa phase shifts / Born, attractive ion: 1.496
 Yukawa phase shifts / Born, repulsive ion: 0.701
 ellipsoid masses (rough): 0.92, 0.19 m_e
 DC mobility, ellipsoidal valleys: 246.4 cm2/Vs
 DC rate with Hubbard exchange / RPA: 1.063
 lattice mobility (rough input): 1400 cm2/Vs
 lattice rate at 300 K: 3.180 meV
 intervalley wave number: 13.91 nm^-1
 plane-wave intervalley / static rate, kappa kept: 0.0013
 same, background unscreened: 0.174
all assertions hold
```
